# The exciton couplet of two twisted identical chromophores: test program

```python
"""Exciton couplet of two identical chromophores.
Result under test: levels E0 +/- V have rotatory strengths
    R(+/-)/c = -/+ (k0/4) T,   T = Rvec.(mu1 x mu2),   k0 = E0/(hbar c),
so the lower level has the sign of V*T.  Rvec points from site 1 to site 2,
mu1 and mu2 are real transition dipoles, V is their dipole-dipole coupling.
Units inside: eV, angstrom, debye (D); R/c is in D^2.
CD means left minus right absorption; left light has positive helicity.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HBAR_C = const.hbar * const.c / const.e * 1e10              # eV angstrom
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10    # eV angstrom / e^2
DEBYE = 1e-21 / const.c / const.e * 1e10                    # e angstrom per D

E0, MU, DIST, TWIST, SIGMA = 4.0, 4.0, 8.0, 50.0, 0.10
K0 = E0 / HBAR_C


def dipole_directions(twist_deg, tilt_deg=90.0):
    """Unit dipoles at angle tilt to the z axis; site 2 turned by twist."""
    t, b = np.radians([twist_deg, tilt_deg])
    return np.array([[np.sin(b), 0, np.cos(b)],
                     [np.sin(b) * np.cos(t), np.sin(b) * np.sin(t), np.cos(b)]])


def coupling(mu, rvec):
    d = np.linalg.norm(rvec)
    n = rvec / d
    return COULOMB * DEBYE**2 * (mu[0] @ mu[1] - 3 * (mu[0] @ n) * (mu[1] @ n)) / d**3


def triple(mu, rvec):
    return rvec @ np.cross(mu[0], mu[1])


def circular_absorption(coeff, mu, sites):
    """Direction averages of A_L - A_R and A_L + A_R, with full wave phases."""
    z, wz = np.polynomial.legendre.leggauss(12)
    phi = 2 * np.pi * np.arange(16) / 16
    ct, ph = [a.ravel() for a in np.meshgrid(z, phi, indexing="ij")]
    weight = np.repeat(wz / 2, 16) / 16
    st = np.sqrt(1 - ct**2)
    khat = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
    e_theta = np.stack([ct * np.cos(ph), ct * np.sin(ph), -st], axis=1)
    e_phi = np.stack([-np.sin(ph), np.cos(ph), 0 * ph], axis=1)
    phase = np.exp(1j * K0 * khat @ sites.T)
    rates = []
    for helicity in (1, -1):
        pol = (e_theta + 1j * helicity * e_phi) / np.sqrt(2)
        amplitude = ((pol @ mu.T) * phase) @ coeff
        rates.append(weight @ np.abs(amplitude)**2)
    return rates[0] - rates[1], rates[0] + rates[1]


def coulomb_pair(x1, x2, u, rvec):
    """Coulomb energy between two neutral pairs of charges +e and -e, -e displaced by x*u."""
    a = np.asarray(x1)[..., None] * u[0]
    b = np.asarray(x2)[..., None] * u[1]

    def inverse(v):
        return 1 / np.linalg.norm(v, axis=-1)
    return COULOMB * (inverse(rvec) + inverse(rvec + b - a)
                      - inverse(rvec + b) - inverse(rvec - a))


def oscillator_pair(u, rvec, nbasis=9, npoints=40):
    """Two charged oscillators with full Coulomb interaction.
    Returns the two lowest excitation energies and their R/c, the latter from
    the definition Im <0|mu|k>.<k|m|0>/c with m = (q/2) sum r x v."""
    x01 = MU * DEBYE
    y, w = np.polynomial.hermite.hermgauss(npoints)
    h = np.zeros((nbasis, npoints))
    h[0] = np.pi**-0.25
    h[1] = np.sqrt(2) * y * h[0]
    for n in range(1, nbasis - 1):
        h[n + 1] = np.sqrt(2 / (n + 1)) * y * h[n] - np.sqrt(n / (n + 1)) * h[n - 1]
    pairs = (h[:, None, :] * h[None, :, :] * w).reshape(nbasis**2, npoints)
    x = np.sqrt(2) * x01 * y
    grid = coulomb_pair(x[:, None], x[None, :], u, rvec)
    inter = (pairs @ grid @ pairs.T).reshape((nbasis,) * 4)
    inter = inter.transpose(0, 2, 1, 3).reshape(nbasis**2, nbasis**2)
    lower = np.diag(np.sqrt(np.arange(1, nbasis)), 1)
    number, one = np.diag(np.arange(nbasis)), np.eye(nbasis)
    ham = E0 * (np.kron(number, one) + np.kron(one, number)) + inter
    energy, vec = np.linalg.eigh(ham)
    pos = x01 * (lower + lower.T)
    vel = 1j * K0 * x01 * (lower.T - lower)                 # velocity / c
    pos_ops = [np.kron(pos, one), np.kron(one, pos)]
    vel_ops = [np.kron(vel, one), np.kron(one, vel)]
    site1 = np.array([3.0, -2.0, 5.0])                      # arbitrary origin
    sites = [site1, site1 + rvec]
    charge, strengths = -1.0, []
    for k in (1, 2):
        electric = sum(charge * (vec[:, 0] @ pos_ops[i] @ vec[:, k]) * u[i]
                       for i in range(2))
        magnetic = sum(0.5 * charge * (vec[:, k] @ vel_ops[i] @ vec[:, 0])
                       * np.cross(sites[i], u[i]) for i in range(2))
        strengths.append(np.imag(electric @ magnetic) / DEBYE**2)
    return energy[1:3] - energy[0], np.array(strengths)


def low_side_extremum(v, t):
    """Extremum of the Gaussian-broadened couplet below E0: offset, height."""
    x = np.linspace(-5 * SIGMA, 0, 5001)

    def gauss(s):
        return np.exp(-s**2 / (2 * SIGMA**2)) / (SIGMA * np.sqrt(2 * np.pi))
    r_plus, r_minus = -K0 * t / 4, K0 * t / 4
    curve = r_plus * gauss(x - v) + r_minus * gauss(x + v)
    i = np.argmax(np.abs(curve))
    return x[i], curve[i]


# Random geometries: coupling, circular absorption and sign rule.
rng = np.random.default_rng(7)
checked = positive = 0
for _ in range(200):
    vectors = rng.normal(size=(3, 3))
    vectors /= np.linalg.norm(vectors, axis=1)[:, None]
    u, rvec = vectors[:2], DIST * vectors[2]
    mu = MU * u
    v, t = coupling(mu, rvec), triple(mu, rvec)
    if abs(t) < 1e-2 * DIST * MU**2 or abs(v) < 1e-5:
        continue                                            # sign not resolved
    s = 0.01
    mixed = sum(p * q * coulomb_pair(p * s, q * s, u, rvec)
                for p in (1, -1) for q in (1, -1)) / (4 * s**2)
    scale = COULOMB * DEBYE**2 * MU**2 / DIST**3
    assert abs(mixed * (MU * DEBYE)**2 - v) < 1e-4 * scale
    levels, states = np.linalg.eigh(np.array([[E0, v], [v, E0]]))
    sites = np.array([np.zeros(3), rvec])
    for k in range(2):
        sign = np.sign(states[0, k] * states[1, k])         # +1: plus state
        diff, total = circular_absorption(states[:, k], mu, sites)
        assert np.isclose(levels[k], E0 + sign * v, rtol=0, atol=1e-10)
        assert np.isclose(diff, 4 / 3 * (-sign * K0 * t / 4), rtol=1e-3)
        strength = MU**2 * (1 + sign * u[0] @ u[1])
        # finite-wavelength corrections are of order (K0*DIST)^2
        assert abs(total - 2 * strength / 3) < 1e-3 * MU**2
        if k == 0:
            assert np.sign(diff) == np.sign(v * t)
            positive += diff > 0
    checked += 1
assert checked > 100 and 0 < positive < checked

# Worked example: stacked dipoles perpendicular to the connecting axis.
axis = np.array([0.0, 0.0, DIST])
u = dipole_directions(TWIST)
mu = MU * u
V, T = coupling(mu, axis), triple(mu, axis)
R_PLUS, R_MINUS = -K0 * T / 4, K0 * T / 4
D_PLUS, D_MINUS = [MU**2 * (1 + s * u[0] @ u[1]) for s in (1, -1)]

print(f"Transition energy E0 = {E0:.2f} eV; dipole mu = {MU:.2f} D")
print(f"Distance R = {DIST:.2f} angstrom; twist = {TWIST:.1f} degrees")
print(f"hbar*c = {HBAR_C:.3f} eV angstrom; k0 = {K0:.6e} 1/angstrom")
print(f"Wavelength of E0 = {2 * np.pi / K0 / 10:.2f} nm; k0*R = {K0 * DIST:.5f}")
print(f"Coupling unit: 1 D^2/angstrom^3 = {COULOMB * DEBYE**2:.6f} eV")
print(f"mu1.mu2 = {mu[0] @ mu[1]:.4f} D^2; V = {V:.6f} eV")
print(f"Lower level E0-V = {E0 - V:.5f} eV; upper E0+V = {E0 + V:.5f} eV")
print(f"Triple product T = {T:.4f} D^2 angstrom")
print(f"R/c lower (minus state) = {R_MINUS:+.5f} D^2")
print(f"R/c upper (plus state) = {R_PLUS:+.5f} D^2")
print(f"Magnitude, converted = {abs(R_PLUS) * 1e4:.1f} x 1e-40 erg cm^3")
print(f"Dipole strength lower = {D_MINUS:.4f} D^2; upper = {D_PLUS:.4f} D^2")
print(f"Dissymmetry 4R/(cD): lower = {4 * R_MINUS / D_MINUS:+.5f}, "
      f"upper = {4 * R_PLUS / D_PLUS:+.5f}")
print(f"Random geometries: {checked} checked, {positive} positive couplets")

# Full Coulomb diagonalization: rotatory strengths and dipole approximation.
errors = []
print("Full Coulomb oscillators, twist as above:")
for d in (DIST, 2 * DIST, 4 * DIST):
    rvec = np.array([0.0, 0.0, d])
    energies, strengths = oscillator_pair(u, rvec)
    v, t = coupling(mu, rvec), triple(mu, rvec)
    split = energies[1] - energies[0]
    errors.append(abs(split / (2 * abs(v)) - 1))
    expected = np.sign(v) * K0 * t / 4 * np.array([1, -1])
    assert np.allclose(strengths, expected, rtol=0.01)
    assert abs(strengths.sum()) < 0.01 * abs(strengths[0])
    print(f" R = {d:.0f} angstrom: splitting {split:.6f} eV, 2|V| {2 * abs(v):.6f} eV")
    print(f"  R/c lower {strengths[0]:+.5f}, upper {strengths[1]:+.5f} D^2")
assert errors[1] < 0.35 * errors[0] and errors[2] < 0.01

# Same screw sense, dipoles tilted towards the connecting axis.
TILT = 45.0
u_tilt = dipole_directions(TWIST, TILT)
v_tilt, t_tilt = coupling(MU * u_tilt, axis), triple(MU * u_tilt, axis)
energies, strengths = oscillator_pair(u_tilt, axis)
assert t_tilt > 0 and v_tilt < 0
assert np.allclose(strengths, K0 * t_tilt / 4 * np.array([-1, 1]), rtol=0.02)
critical = brentq(lambda b: coupling(MU * dipole_directions(TWIST, b), axis), 20, 89)
formula = np.degrees(np.arctan(np.sqrt(2 / np.cos(np.radians(TWIST)))))
assert abs(critical - formula) < 1e-6
print(f"Tilt {TILT:.0f} degrees: V = {v_tilt:.6f} eV, T = {t_tilt:.4f} D^2 angstrom")
print(f" R/c by formula: lower {-K0 * t_tilt / 4:+.5f}, upper {K0 * t_tilt / 4:+.5f} D^2")
print(f" R/c full Coulomb: lower {strengths[0]:+.5f}, upper {strengths[1]:+.5f} D^2")
print(f"Tilt at which V changes sign = {critical:.3f} degrees")

# Broadened couplet: derivative limit, angle law and distance law.
offset, height = low_side_extremum(V, T)
limit = K0 / 2 * T * V * np.exp(-0.5) / (SIGMA**2 * np.sqrt(2 * np.pi))
assert np.isclose(height, limit, rtol=0.02)
assert abs(offset + SIGMA) < 0.02 * SIGMA
far = np.array([0.0, 0.0, 2 * DIST])
height_far = low_side_extremum(coupling(mu, far), triple(mu, far))[1]
assert np.isclose(height / height_far, 4, rtol=0.02)


def stack_height(angle):
    m = MU * dipole_directions(angle)
    return low_side_extremum(coupling(m, axis), triple(m, axis))[1]


angles = np.arange(1, 180)
heights = np.array([stack_height(a) for a in angles])
best = angles[np.argmax(heights)]
assert abs(best - 45) <= 1
assert np.all(heights[angles < 90] > 0) and np.all(heights[angles > 90] < 0)
print(f"Gaussian standard deviation = {SIGMA:.2f} eV")
print(f"Low-energy extremum at E-E0 = {offset:.4f} eV, height {height:+.5f} D^2/eV")
print(f"Derivative-limit height = {limit:+.5f} D^2/eV")
print(f"Height ratio, R to 2R, with point-dipole V = {height / height_far:.4f}")
print(f"Twist of largest positive couplet = {best} degrees")
for a in (30, 60, 120, 150):
    print(f" Twist {a} degrees: low-energy extremum {stack_height(a):+.5f} D^2/eV")

print("no test failed")
```

Output:

```
Transition energy E0 = 4.00 eV; dipole mu = 4.00 D
Distance R = 8.00 angstrom; twist = 50.0 degrees
hbar*c = 1973.270 eV angstrom; k0 = 2.027092e-03 1/angstrom
Wavelength of E0 = 309.96 nm; k0*R = 0.01622
Coupling unit: 1 D^2/angstrom^3 = 0.624151 eV
mu1.mu2 = 10.2846 D^2; V = 0.012537 eV
Lower level E0-V = 3.98746 eV; upper E0+V = 4.01254 eV
Triple product T = 98.0537 D^2 angstrom
R/c lower (minus state) = +0.04969 D^2
R/c upper (plus state) = -0.04969 D^2
Magnitude, converted = 496.9 x 1e-40 erg cm^3
Dipole strength lower = 5.7154 D^2; upper = 26.2846 D^2
Dissymmetry 4R/(cD): lower = +0.03478, upper = -0.00756
Random geometries: 197 checked, 100 positive couplets
Full Coulomb oscillators, twist as above:
 R = 8 angstrom: splitting 0.022877 eV, 2|V| 0.025075 eV
  R/c lower +0.04969, upper -0.04969 D^2
 R = 16 angstrom: splitting 0.003060 eV, 2|V| 0.003134 eV
  R/c lower +0.09938, upper -0.09938 D^2
 R = 32 angstrom: splitting 0.000389 eV, 2|V| 0.000392 eV
  R/c lower +0.19876, upper -0.19876 D^2
Tilt 45 degrees: V = -0.013236 eV, T = 49.0268 D^2 angstrom
 R/c by formula: lower -0.02485, upper +0.02485 D^2
 R/c full Coulomb: lower -0.02485, upper +0.02485 D^2
Tilt at which V changes sign = 60.450 degrees
Gaussian standard deviation = 0.10 eV
Low-energy extremum at E-E0 = -0.1003 eV, height +0.02999 D^2/eV
Derivative-limit height = +0.03015 D^2/eV
Height ratio, R to 2R, with point-dipole V = 3.9794
Twist of largest positive couplet = 45 degrees
 Twist 30 degrees: low-energy extremum +0.02626 D^2/eV
 Twist 60 degrees: low-energy extremum +0.02643 D^2/eV
 Twist 120 degrees: low-energy extremum -0.02643 D^2/eV
 Twist 150 degrees: low-energy extremum -0.02626 D^2/eV
no test failed
```
